# Reconnected alpha and beta sheets in a t2g model of Sr2RuO4

## Problem

In a single RuO$_2$ layer of Sr$_2$RuO$_4$, three $t_{2g}$ orbitals of ruthenium, $yz$, $xz$ and $xy$, hold four electrons per site. Take a tetragonal layer with lattice spacing $a$, write $k_x,k_y$ in units of $1/a$, and measure energies from the chemical potential $\mu$:

$$
\begin{aligned}
e_{xz}&=-2t_1\cos k_x-2t_2\cos k_y-\mu,\\
e_{yz}&=-2t_2\cos k_x-2t_1\cos k_y-\mu,\\
e_{xy}&=-2t_3(\cos k_x+\cos k_y)-4t_4\cos k_x\cos k_y-\mu .
\end{aligned}
$$

Since $t_1\gg t_2$, the $xz$ orbital gives two open Fermi lines near $k_x=\pm k_0$, and $yz$ gives two near $k_y=\pm k_0$. They cross at four points on the diagonals $k_x=\pm k_y$. Two terms mix the orbitals: hopping between $xz$ and $yz$ on diagonal neighbours, with amplitude $g$, and spin-orbit coupling $\lambda\,\mathbf L\cdot\mathbf S$ (with $\hbar=1$).

(a) Show that the crossing lines reconnect into a closed electron pocket $\beta$ around $\Gamma=(0,0)$ and a closed hole pocket $\alpha$ around $M=(\pi,\pi)$. (b) Find the splitting of the $xz$ and $yz$ levels at the crossing, and say how much of it comes from each term. (c) Find what the $xy$ orbital changes.

Use $t_1=100$, $t_2=10$, $t_3=80$, $t_4=35$, $g=5$ and $\lambda=40$ meV. These are round model values that give the three-sheet topology of the material; they are not a fit to it. Four electrons require $\mu=111.7$ meV; we use $\mu=112$ meV, which gives 4.004 electrons (4.005 when counted on a $400\times400$ grid).

## A tempting solution

On the diagonal $e_{xz}=e_{yz}$. Interorbital hopping with matrix element $V$ forms the combinations $(yz\pm xz)/\sqrt2$, split by $2|V|$. Spin-orbit coupling acting on a degenerate $xz$, $yz$ pair splits it by $\lambda$. Both terms lift the same degeneracy, so the total seems to be

$$
\Delta_{\rm tempting}=2|V|+\lambda .
$$

At the crossing $2|V|=29.6$ meV, as found below, so this gives $69.6$ meV, with 29.6 meV assigned to hopping and 40 meV to spin-orbit coupling.

Each separate splitting is right. The sum is not.

## Where it fails

The sum can hold only if the two terms have common eigenstates. To see that they do not, we need both matrix elements with their phases.

**Hopping.** Let $g$ be the amplitude between $yz$ at the origin and $xz$ at $(1,1)$. The mirror $x\to-x$ reverses $xz$ and leaves $yz$ unchanged, so the amplitude to $(-1,1)$ is $-g$. The mirror $y\to-y$ reverses $yz$ alone, so the amplitude to $(1,-1)$ is also $-g$; both mirrors together give $+g$ for $(-1,-1)$. For the neighbour $(1,0)$, the second mirror keeps the bond but reverses the amplitude, which must therefore vanish; the same holds for $(0,1)$ with the first mirror. The Bloch sum is

$$
\begin{aligned}
V&=g\left[e^{i(k_x+k_y)}+e^{-i(k_x+k_y)}-e^{i(k_x-k_y)}-e^{-i(k_x-k_y)}\right]\\
&=2g[\cos(k_x+k_y)-\cos(k_x-k_y)]=-4g\sin k_x\sin k_y .
\end{aligned}
$$

It is real.

**Spin-orbit coupling.** With $L_z=-i(x\partial_y-y\partial_x)$ we have $L_zx=iy$ and $L_zz=0$, hence $L_z(xz)=i\,yz$ and $\langle yz|L_z|xz\rangle=i$. Since $\mathbf S=\boldsymbol\sigma/2$, the element between spin-up states is $i\lambda/2$. It is imaginary.

In the basis $(yz\uparrow,xz\uparrow)$ the Hamiltonian on the diagonal, with $e=e_{xz}=e_{yz}$, is therefore

$$
h=e+V\tau_x+\frac{\lambda}{2}\,\ell,\qquad
\tau_x=\begin{pmatrix}0&1\\1&0\end{pmatrix},\quad
\ell=\begin{pmatrix}0&i\\-i&0\end{pmatrix}.
$$

In the hopping eigenstates $(1,\pm1)/\sqrt2$ the mean value of $\ell$ is $\frac12(\pm i\mp i)=0$. Spin-orbit coupling thus gives these states no first-order shift. It mixes them instead, and the tempting solution added a shift that is absent.

## The two-orbital solution

Direct multiplication gives $\tau_x^2=\ell^2=1$ and $\tau_x\ell+\ell\tau_x=0$. The cross terms in the square of the mixing cancel:

$$
\left(V\tau_x+\frac{\lambda}{2}\ell\right)^2=V^2+\frac{\lambda^2}{4}\equiv W^2 .
$$

The levels on the diagonal are $e\pm W$, and

$$
\boxed{\Delta=2\sqrt{V^2+\lambda^2/4}}
$$

The contributions add in quadrature. For $\lambda\ll2|V|$, $\Delta\simeq2|V|+\lambda^2/(4|V|)$; for $2|V|\ll\lambda$, $\Delta\simeq\lambda+2V^2/\lambda$. The weaker term enters at second order in both limits. For spin down the sign of the $\lambda$ term is reversed, and $W$ is unchanged.

### Reconnection

Away from the diagonal the $2\times2$ matrix has eigenvalues

$$
E_\pm=\frac{e_{xz}+e_{yz}}2\pm\sqrt{\left(\frac{e_{xz}-e_{yz}}2\right)^2+W^2}.
$$

One of them is zero when the determinant vanishes, so the Fermi contour obeys

$$
e_{xz}e_{yz}=W^2 .
$$

Without mixing this reads $e_{xz}e_{yz}=0$, which is the set of crossing lines. For $W\neq0$ the two factors must have the same sign. Their sum equals the other eigenvalue, because the trace is $E_++E_-$. If both are negative, the other level lies below zero and the contour belongs to $E_+$: this is $\beta$, bounding the region where both bands are filled. If both are positive, the contour belongs to $E_-$: this is $\alpha$, bounding the region where both are empty.

Near $(k_0,k_0)$, put $k_x=k_0+q_x$ and $k_y=k_0+q_y$. With each energy taken to first order in $q$, and $W$ held at its value at the crossing,

$$
4\sin^2k_0\,(t_1q_x+t_2q_y)(t_2q_x+t_1q_y)=W^2 .
$$

This is a hyperbola. One branch turns the corner on the $\Gamma$ side and the other on the $M$ side.

The pockets must also close. The square root in $E_\pm$ is at least $|e_{xz}-e_{yz}|/2$, so $E_+\ge\max(e_{xz},e_{yz})$ and $E_-\le\min(e_{xz},e_{yz})$. Then

$$
\begin{aligned}
k_x=\pi:&\quad E_+\ge e_{xz}=2t_1-2t_2\cos k_y-\mu\ge2(t_1-t_2)-\mu,\\
k_x=0:&\quad E_-\le e_{xz}=-2t_1-2t_2\cos k_y-\mu\le-2(t_1-t_2)-\mu,
\end{aligned}
$$

and likewise for $k_y$ with $e_{yz}$. If $|\mu|<2(t_1-t_2)$, the first bound is positive and the second negative. The region $E_+<0$ then cannot reach the zone boundary, and the region $E_->0$ cannot reach the axes. Here $112<180$ meV. Neither region is empty, because $V=0$ at $\Gamma$ and $M$ gives

$$
E_+(\Gamma)=-220-112+20=-312\ \text{meV},\qquad
E_-(M)=220-112-20=88\ \text{meV}.
$$

A test on a $400\times400$ momentum grid finds each region to be a single piece, for hopping alone, for spin-orbit coupling alone and for both. In the two-orbital model either term alone is therefore enough to reconnect the sheets. Hopping can do so because $\sin k_0\ne0$; its zeros on the diagonals lie at $\Gamma$ and $M$, far from the Fermi level.

### Numbers at the crossing

On the diagonal $e(k)=-2(t_1+t_2)\cos k-\mu$. Setting $e=0$ gives $\cos k_0=-112/220=-0.509$, so $k_0=2.105$, or $0.670\,\pi$. Then $\sin^2k_0=0.741$ and

$$
V=-4(5)(0.741)=-14.8\ \text{meV},\qquad
W=\sqrt{14.8^2+20^2}=24.9\ \text{meV}.
$$

The splitting is $\Delta=49.8$ meV. The tempting sum, 69.6 meV, is 40% too large relative to this value.

The mixing also separates the pockets in momentum. Near $k_0$, $e\simeq v(k-k_0)$ with $v=2(t_1+t_2)\sin k_0=189$ meV. The contour condition $e^2=W^2$ gives $e=-W$ on $\beta$ and $e=+W$ on $\alpha$, so $k$ differs by about $2W/v$. Both components change together along the diagonal, which supplies a factor $\sqrt2$:

$$
\delta\simeq\frac{2\sqrt2\,W}{v}=\frac{2\sqrt2\,(24.89)}{189.4}=0.372 .
$$

The contours found by diagonalization lie at $k_x=1.971$ and $2.235$, also a distance 0.372 apart. Hopping alone gives 0.221 and spin-orbit coupling alone 0.300.

## Separating the two contributions

Switching the terms on one after the other gives no unique division. Adding hopping to spin-orbit coupling raises the splitting from 40.0 to 49.8 meV, by 9.8 meV. Adding spin-orbit coupling to hopping raises it from 29.6 to 49.8 meV, by 20.1 meV. The increments depend on the order.

The state itself provides a division. Write $V+i\lambda/2=We^{i\varphi}$. The upper eigenvector is $(e^{i\varphi},1)/\sqrt2$, and in it

$$
\langle\tau_x\rangle=\cos\varphi=\frac VW,\qquad
\langle\ell\rangle=\mathrm{Re}\left(ie^{-i\varphi}\right)=\sin\varphi=\frac{\lambda}{2W}.
$$

The mean energies of the two terms are $V^2/W$ and $\lambda^2/(4W)$, which add to $W$. The lower state has the opposite values. Thus

$$
\Delta=\frac{2V^2}{W}+\frac{\lambda^2}{2W}.
$$

The hopping share is $V^2/W^2=0.354$ and the spin-orbit share is $0.646$, or 17.6 and 32.1 meV. These are contributions with both terms present, not the splittings that would remain if one were removed. They follow from the chosen ratio $g/\lambda$ and are not the shares in the material: at the same $k_0$ the hopping share is 0.08 for $g=2$ meV and 0.69 for $g=10$ meV.

The constants can also be recovered from two-orbital energies at different momenta. On the diagonal

$$
\Delta^2=\lambda^2+64g^2\sin^4k .
$$

At $\Gamma$ the hopping term vanishes and $\Delta=\lambda=40$ meV. At $k_0$,

$$
|g|=\frac{\sqrt{\Delta^2-\lambda^2}}{8\sin^2k_0}
=\frac{\sqrt{49.78^2-40^2}}{8(0.741)}=5.0\ \text{meV}.
$$

The sign of $g$ stays undetermined, since the energies contain $V^2$.

## What the xy orbital changes

The remaining components of $\mathbf L$ follow from $L_xy=iz$ and $L_yx=-iz$, with $L_xx=L_yy=0$. They give $L_x(xy)=i\,xz$ and $L_y(xy)=-i\,yz$. For the spin flip from down to up, $\sigma_x$ has the element $1$ and $\sigma_y$ has $-i$. Hence

$$
\langle xz\uparrow|H|xy\downarrow\rangle=\frac{i\lambda}{2},\qquad
\langle yz\uparrow|H|xy\downarrow\rangle=\frac\lambda2(-i)(-i)=-\frac\lambda2 .
$$

Hopping from $xy$ to the other two orbitals is forbidden by the mirror $z\to-z$. The states $(yz\uparrow,xz\uparrow,xy\downarrow)$ form a closed block; the block with reversed spins has the same energies, by time reversal combined with inversion.

Let the amplitudes be $a,b,c$. The third row of the eigenvalue equation reads

$$
(E-e_{xy})c=-\frac\lambda2(a+ib).
$$

For $E\ne e_{xy}$ define $d=\lambda^2/[4(E-e_{xy})]$. Then $-\frac\lambda2c=d(a+ib)$ and $\frac{i\lambda}2c=-id(a+ib)=-ida+db$. Inserting these in the first two rows gives

$$
\begin{aligned}
(E-e_{yz}-d)\,a&=\left[V+i\left(\tfrac\lambda2+d\right)\right]b,\\
(E-e_{xz}-d)\,b&=\left[V-i\left(\tfrac\lambda2+d\right)\right]a .
\end{aligned}
$$

A nonzero solution requires

$$
\boxed{(E-e_{xz}-d)(E-e_{yz}-d)=V^2+\left(\tfrac\lambda2+d\right)^2}
$$

No expansion in $\lambda$ was made. Hopping remains the real part of the mixing; the $xy$ orbital changes the imaginary part and shifts both levels by $d$. Because $d$ depends on $E$, each level has its own mixing.

**At $\Gamma$**, $V=0$ and $E-e-d=\pm(\lambda/2+d)$. The lower sign gives $E=e-\lambda/2$, free of $d$. The upper gives $E=e+\lambda/2+2d$. The splitting of the two levels derived from $xz$ and $yz$ is $\lambda+2d=40.0+3.0=43.0$ meV. Reading it as $\lambda$ would overestimate the constant by 8%.

**At the crossing** the effect is large, because $e_{xy}=14.6$ meV is close, on the scale of $\lambda$, to the two-orbital levels $\pm24.9$ meV. This value of $e_{xy}$ rests on giving all three orbitals the same on-site energy; a crystal-field offset would move it:

| $E$ (meV) | $d$ (meV) | $\lambda/2+d$ (meV) | $xy$ weight |
|---:|---:|---:|---:|
| $-27.6$ | $-9.5$ | $10.5$ | 0.09 |
| $-5.3$ | $-20.1$ | $-0.1$ | 0.50 |
| $47.5$ | $12.1$ | $32.1$ | 0.41 |

No pair of these levels is 49.8 meV apart, so the two-orbital splitting is not a gap of the full model here. In the middle level the imaginary mixing nearly cancels. Complete cancellation needs $d=-\lambda/2$, or $E=e_{xy}-\lambda/2$; with $e=0$ the boxed equation then demands $e_{xy}^2=V^2$. The values 14.6 and 14.8 meV almost satisfy this, so the cancellation is an accident of the chosen parameters.

**The pockets survive.** Order the three levels as $E_1\le E_2\le E_3$. The highest eigenvalue is the largest mean energy over all normalized states, so leaving out $xy$ cannot raise it: $E_+\le E_3$. Similarly $E_1\le E_-$. The region $E_3<0$ lies inside the two-orbital $\beta$ pocket, and $E_1>0$ lies inside the two-orbital $\alpha$ pocket, so both stay confined. The grid test finds each to be one piece, and also finds a closed $\gamma$ pocket, $E_2<0$. The zone fractions are 0.101 for $\alpha$, 0.458 for $\beta$ and 0.645 for $\gamma$.

These names label contours, not pure orbitals. With hopping alone, $xy$ is decoupled and the diagonal Fermi points are 2.017 ($xy$), 2.021 and 2.178. With both terms they become 1.859, 2.138 and 2.251 for $\beta$, $\gamma$ and $\alpha$. Spin-orbit coupling mixes the nearly coincident inner pair and pushes it apart; the $xz$-$yz$ hopping leaves $xy$ unmixed.

The analysis assumes no dispersion along $k_z$ and a $\lambda$ independent of momentum. Dispersion along $k_z$ can permit hopping between $xy$ and the other orbitals, and the real and imaginary parts must then be derived afresh. The full set of values is in the numerical output.

## Values computed for the example and the checks

```
t1, t2, t3, t4 = 100, 10, 80, 35 meV
g = 5 meV, lambda = 40 meV
mu for four electrons on the grid = 111.67 meV
mu used = 112 meV, electrons per Ru = 4.005
largest lattice-versus-momentum level error = 8.5e-13 meV
closure bound 2(t1-t2) = 180 meV
crossing k0 = 2.1049 1/a = 0.6700 pi/a
V at crossing = -14.817 meV, lambda/2 = 20.0 meV
W at crossing = 24.890 meV
hopping share V^2/W^2 = 0.3543
spin-orbit share lambda^2/(4W^2) = 0.6457
unmixed areas (fraction of zone): alpha 0.117, beta 0.497
two orbitals, hopping only: splitting at k0 = 29.633 meV
  diagonal kx: beta 2.0213, alpha 2.1778 1/a
  distance along diagonal = 0.2213 1/a
  zone fractions: alpha 0.114, beta 0.491
two orbitals, spin-orbit only: splitting at k0 = 40.000 meV
  diagonal kx: beta 2.0022, alpha 2.2143 1/a
  distance along diagonal = 0.2999 1/a
  zone fractions: alpha 0.108, beta 0.487
two orbitals, both: splitting at k0 = 49.781 meV
  diagonal kx: beta 1.9713, alpha 2.2345 1/a
  distance along diagonal = 0.3723 1/a
  zone fractions: alpha 0.106, beta 0.483
plain sum of separate splittings = 69.633 meV
diagonal velocity de/dk at k0 = 189.36 meV a
linear estimate of distance, both = 0.3718 1/a
recovered from two-orbital gaps: lambda = 40.000, |g| = 5.000 meV
three orbitals, xz/yz splitting at Gamma = 43.041 meV
  xy shift 2d at Gamma = 3.041 meV
e_xy at k0 = 14.625 meV
three orbitals at k0, level 1: E = -27.644 meV, d = -9.463 meV
  imaginary mixing = 10.537 meV, ratio to V = -0.711, xy weight = 0.086
three orbitals at k0, level 2: E = -5.279 meV, d = -20.096 meV
  imaginary mixing = -0.096 meV, ratio to V = 0.006, xy weight = 0.501
three orbitals at k0, level 3: E = 47.549 meV, d = 12.149 meV
  imaginary mixing = 32.149 meV, ratio to V = -2.170, xy weight = 0.413
three orbitals, hopping only: diagonal kx of E3, E2, E1 zeros =
  2.0169, 2.0213, 2.1778 1/a
three orbitals, spin-orbit only: diagonal kx of E3, E2, E1 zeros =
  1.8708, 2.1737, 2.2143 1/a
three orbitals, both: diagonal kx of E3, E2, E1 zeros =
  1.8587, 2.1382, 2.2512 1/a
three-orbital zone fractions: alpha 0.101, beta 0.458, gamma 0.645
```
